# Mean thermal energy of nondegenerate electrons in a Kane band: a program that tests the result

```python
"""Mean energy of nondegenerate electrons in a Kane band.

Result under test: for E(1 + a E) = p^2/(2m) in three dimensions,
    <E> = (3/2) kB T [1 + (5/2) a kB T] to first order in a.
Symbols: E energy from the band edge, a nonparabolicity (1/eV), m edge mass,
p momentum, T electron temperature, t = a kB T, eps = E/(kB T),
q = p/sqrt(2 m kB T). Reference averages are integrals over momentum space,
which use the band itself and no density-of-states formula.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq

kB = const.k / const.e                                  # eV/K
free_unit = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2

# Rough parameters of a direct-gap III-V central valley
mass = 0.04             # electron masses
a = 1.2                 # 1/eV
density_cm3 = 1e16      # 1/cm^3
T_hot, T_lat = 600.0, 300.0   # K
gap, spin_orbit = 0.75, 0.33  # eV
valley_offset = 0.55    # eV, satellite valleys above the central valley
valley_mass = 0.6       # electron masses, density of states of all satellites

nodes, node_weights = np.polynomial.legendre.leggauss(400)


def reduced_energy(q, t):
    """Positive root eps of eps(1 + t eps) = q^2, in a stable form."""
    return 2 * q**2 / (1 + np.sqrt(1 + 4 * t * q**2))


def momentum_grid(t, eps_max=60.0):
    top = np.sqrt(eps_max * (1 + t * eps_max))
    return 0.5 * top * (nodes + 1), 0.5 * top * node_weights


def boltzmann_average(function, t):
    q, dq = momentum_grid(t)
    weight = q**2 * np.exp(-reduced_energy(q, t)) * dq
    return np.sum(function(q) * weight) / np.sum(weight)


def mean_eps(t):
    return boltzmann_average(lambda q: reduced_energy(q, t), t)


def first_order_eps(t):
    return 1.5 * (1 + 2.5 * t)


# Density of states against an explicit count of plane waves in a periodic box
band_unit = free_unit / mass                            # hbar^2/(2m), eV nm^2
box = 400.0                                             # nm
index = np.arange(-45, 46)
n_squared = (index[:, None, None]**2 + index[None, :, None]**2
             + index[None, None, :]**2)
kinetic = band_unit * (2 * np.pi / box)**2 * n_squared
box_energy = 2 * kinetic / (1 + np.sqrt(1 + 4 * a * kinetic))
E_low, E_high = 0.1, 0.3
counted = 2 * np.sum((box_energy > E_low) & (box_energy < E_high)) / box**3


def dos(E):
    return (np.sqrt(E * (1 + a * E)) * (1 + 2 * a * E)
            / (2 * np.pi**2 * band_unit**1.5))


from_dos = quad(dos, E_low, E_high)[0]
# A finite box has a surface error in the count, well below one percent here
assert abs(counted / from_dos - 1) < 5e-3

# Bounds that control the expansion of the density of states
x = np.logspace(-3, 3, 2000)
excess = np.sqrt(1 + x) * (1 + 2 * x) - 1 - 2.5 * x
assert np.all(excess >= 0) and np.all(excess <= 7 * x**2 / 8)

# First- and second-order coefficients from the momentum integral
def slope(t):
    return (mean_eps(t) / 1.5 - 1) / t


def curvature(t):
    return (mean_eps(t) / 1.5 - 1 - 2.5 * t) / t**2


t_small = 2e-3
first_coefficient = 2 * slope(t_small / 2) - slope(t_small)
second_coefficient = 2 * curvature(t_small / 2) - curvature(t_small)
assert abs(first_coefficient - 2.5) < 1e-4
assert abs(second_coefficient + 5.0) < 2e-3

# Momentum-space identity and exact relation, also at strong nonparabolicity
for t in (0.05, 0.5):
    step = 1e-4
    virial = boltzmann_average(
        lambda q: q * (reduced_energy(q + step, t)
                       - reduced_energy(q - step, t)) / (2 * step), t)
    assert abs(virial - 3) < 1e-6
    extra = boltzmann_average(
        lambda q: reduced_energy(q, t)**2
        / (1 + 2 * t * reduced_energy(q, t)), t)
    assert abs(mean_eps(t) - 1.5 - t * extra) < 1e-9


# Heat capacity per electron in units of kB: derivative of T*mean_eps(a kB T)
def heat_capacity(t):
    d = 1e-3 * t
    return ((t + d) * mean_eps(t + d) - (t - d) * mean_eps(t - d)) / (2 * d)


heat_slopes = [(heat_capacity(s) / 1.5 - 1) / s for s in (2e-3, 1e-3)]
heat_coefficient = 2 * heat_slopes[1] - heat_slopes[0]
assert abs(heat_coefficient - 5) < 1e-2


# Fermi statistics at the stated density
def fermi_mean(T, density_nm3):
    t = a * kB * T
    q, dq = momentum_grid(t)
    eps = reduced_energy(q, t)
    scale = (kB * T / band_unit)**1.5 / np.pi**2

    def occupation(eta):
        return np.exp(eta - eps) / (1 + np.exp(eta - eps))

    def mismatch(eta):
        return np.log(scale * np.sum(q**2 * occupation(eta) * dq)
                      / density_nm3)

    eta = brentq(mismatch, -50, 10)
    weight = q**2 * occupation(eta) * dq
    return np.sum(eps * weight) / np.sum(weight), eta


assert abs(fermi_mean(T_hot, 1e-13)[0] - mean_eps(a * kB * T_hot)) < 1e-7


# Three-level band model with spin-orbit splitting and the same edge mass
def three_level_mean(kT, points=4001):
    u = np.linspace(0, np.sqrt(45 * kT), points)**2
    edge = gap * (gap + spin_orbit) / (gap + 2 * spin_orbit / 3)
    coupling = (u * (u + gap) * (u + gap + spin_orbit)
                / (u + gap + 2 * spin_orbit / 3))
    p2_over_2m = coupling / (edge * (1 - mass))
    E = u + mass * p2_over_2m
    momentum = np.sqrt(p2_over_2m)
    weight = p2_over_2m * np.exp(-E / kT)
    return simpson(E * weight, x=momentum) / simpson(weight, x=momentum)


a_three_level = (1 - mass)**2 * (1 / gap + 1 / (gap + spin_orbit)
                                 - 1 / (gap + 2 * spin_orbit / 3))
kT_cold = 5e-4
cold_slope = (three_level_mean(kT_cold) / (1.5 * kT_cold) - 1) / kT_cold
assert abs(cold_slope / (2.5 * a_three_level) - 1) < 1e-2
assert abs(three_level_mean(kB * T_hot, 2001)
           / three_level_mean(kB * T_hot) - 1) < 1e-6

# Worked example
print(f"edge mass = {mass:.2f} electron masses; a = {a:.2f} 1/eV")
print(f"electron density = {density_cm3:.1e} 1/cm^3")
print(f"gap = {gap:.2f} eV; spin-orbit splitting = {spin_orbit:.2f} eV")
print(f"satellite offset = {valley_offset:.2f} eV")
print(f"satellite density-of-states mass = {valley_mass:.2f} electron masses")
print(f"states 0.1-0.3 eV, counted = {counted:.5f} 1/nm^3")
print(f"states 0.1-0.3 eV, formula = {from_dos:.5f} 1/nm^3")
print(f"first-order coefficient, numerical = {first_coefficient:.5f}")
print(f"second-order coefficient, numerical = {second_coefficient:.4f}")
print(f"heat-capacity coefficient, numerical = {heat_coefficient:.4f}")
results = {}
for T in (T_lat, T_hot):
    kT = kB * T
    t = a * kT
    parabolic = 1.5 * kT * 1e3
    linear = first_order_eps(t) * kT * 1e3
    full = mean_eps(t) * kT * 1e3
    results[T] = (parabolic, linear, full)
    print(f"T = {T:.0f} K: kB T = {kT*1e3:.3f} meV; a kB T = {t:.5f}")
    print(f"  first-order correction = {250*t:.2f} %")
    print(f"  mean energy, parabolic = {parabolic:.2f} meV")
    print(f"  mean energy, first order = {linear:.2f} meV")
    print(f"  mean energy, full Kane = {full:.2f} meV")
    print(f"  first-order error = {100*(linear/full-1):+.2f} %")
    fd, eta = fermi_mean(T, density_cm3 * 1e-21)
    fermi_shift = 100 * (fd / mean_eps(t) - 1)
    print(f"  chemical potential/(kB T) = {eta:.2f}")
    print(f"  shift by Fermi statistics = {fermi_shift:+.2f} %")

released = [results[T_hot][i] - results[T_lat][i] for i in range(3)]
for name, value in zip(("parabolic", "first order", "full Kane"), released):
    print(f"energy released 600 to 300 K, {name} = {value:.2f} meV")
t_hot = a * kB * T_hot
kT_hot = kB * T_hot
print(f"heat capacity at 600 K, parabolic = {1.5:.3f} kB")
print(f"heat capacity at 600 K, first order = {1.5*(1+5*t_hot):.3f} kB")
print(f"heat capacity at 600 K, full Kane = {heat_capacity(t_hot):.3f} kB")
false_T = results[T_hot][2] / (1.5e3 * kB)
print(f"temperature inferred with parabolic formula = {false_T:.0f} K")
t_limit = brentq(lambda t: first_order_eps(t) / mean_eps(t) - 1.01, 1e-3, 0.2)
print(f"a kB T at 1 % first-order error = {t_limit:.4f}")
print(f"temperature at 1 % first-order error = {t_limit/(a*kB):.0f} K")

# Effects left out, at the hot temperature
q, dq = momentum_grid(t_hot)
central = mass**1.5 * np.sum(q**2 * np.exp(-reduced_energy(q, t_hot)) * dq)
satellite = (valley_mass**1.5 * np.sqrt(np.pi) / 4
             * np.exp(-valley_offset / kT_hot))
share = satellite / (central + satellite)
E_central = results[T_hot][2] / 1e3
E_both = (1 - share) * E_central + share * (valley_offset + 1.5 * kT_hot)
satellite_shift = 100 * (E_both / E_central - 1)
three_level_shift = 100 * (three_level_mean(kT_hot) / E_central - 1)


def thermal_weight(E):
    return dos(E) * np.exp(-E / kT_hot)


above_gap = (quad(thermal_weight, gap, gap + 40 * kT_hot, epsabs=0)[0]
             / quad(thermal_weight, 0, 60 * kT_hot)[0])
print(f"satellite share at 600 K = {share:.2e}")
print(f"shift by satellite valleys at 600 K = {satellite_shift:+.2f} %")
print(f"a from three-level model = {a_three_level:.3f} 1/eV")
print(f"shift by three-level band at 600 K = {three_level_shift:+.2f} %")
print(f"share of central-valley electrons above gap energy at 600 K = {above_gap:.2e}")
full_correction = 100 * (results[T_hot][2] / results[T_hot][0] - 1)
print(f"full nonparabolic correction at 600 K = {full_correction:.2f} %")
assert max(abs(fermi_shift), abs(satellite_shift),
           abs(three_level_shift)) < full_correction
print("PASS")
```

It prints:

```
edge mass = 0.04 electron masses; a = 1.20 1/eV
electron density = 1.0e+16 1/cm^3
gap = 0.75 eV; spin-orbit splitting = 0.33 eV
satellite offset = 0.55 eV
satellite density-of-states mass = 0.60 electron masses
states 0.1-0.3 eV, counted = 0.00811 1/nm^3
states 0.1-0.3 eV, formula = 0.00811 1/nm^3
first-order coefficient, numerical = 2.49999
second-order coefficient, numerical = -5.0000
heat-capacity coefficient, numerical = 5.0000
T = 300 K: kB T = 25.852 meV; a kB T = 0.03102
  first-order correction = 7.76 %
  mean energy, parabolic = 38.78 meV
  mean energy, first order = 41.79 meV
  mean energy, full Kane = 41.61 meV
  first-order error = +0.43 %
  chemical potential/(kB T) = -3.10
  shift by Fermi statistics = +0.77 %
T = 600 K: kB T = 51.704 meV; a kB T = 0.06204
  first-order correction = 15.51 %
  mean energy, parabolic = 77.56 meV
  mean energy, first order = 89.59 meV
  mean energy, full Kane = 88.21 meV
  first-order error = +1.56 %
  chemical potential/(kB T) = -4.25
  shift by Fermi statistics = +0.24 %
energy released 600 to 300 K, parabolic = 38.78 meV
energy released 600 to 300 K, first order = 47.80 meV
energy released 600 to 300 K, full Kane = 46.60 meV
heat capacity at 600 K, parabolic = 1.500 kB
heat capacity at 600 K, first order = 1.965 kB
heat capacity at 600 K, full Kane = 1.888 kB
temperature inferred with parabolic formula = 682 K
a kB T at 1 % first-order error = 0.0486
temperature at 1 % first-order error = 470 K
satellite share at 600 K = 1.12e-03
shift by satellite valleys at 600 K = +0.68 %
a from three-level model = 1.132 1/eV
shift by three-level band at 600 K = -1.04 %
share of central-valley electrons above gap energy at 600 K = 7.35e-06
full nonparabolic correction at 600 K = 13.73 %
PASS
```
